# Why Local-Density Helium Ionizes Too Early yet Imitates Rydberg Absorption: a numerical check

```python
"""Helium: why the local-density (LDA) Kohn-Sham atom ionizes too early, and
how far its continuum replaces the missing Rydberg lines.
Result under test: with the 1s level raised by C, the LDA continuum carries a
strength similar to the exact-exchange (EXX) lines in the window these lines
fill on average; over the whole gap between thresholds only within a factor 2.
  f_n = (4/3) w |<u_n| r |u_1s>|^2 (two electrons), w = photon energy,
  df/dw = same with an energy-normalized p wave; both spectra sum to 2.
EXX for two electrons: v_x = -v_H/2.  Atomic units inside, eV in the output.
"""
from collections import namedtuple
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from pyscf import gto
from pyscf.dft import libxc

EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
MB = 2 * np.pi**2 * const.alpha * BOHR**2 / 1e-22   # Mb per (1/hartree)

# ---- radial finite elements with Gauss-Lobatto nodes, u(0) = 0 ----
order = 9
edges = np.concatenate([[0.0, 0.5], np.arange(1.0, 61.0)])
leg = Legendre.basis(order)
x = np.concatenate([[-1.0], np.sort(leg.deriv().roots().real), [1.0]])
wx = 2 / (order * (order + 1) * leg(x)**2)
gap = x[:, None] - x[None, :] + np.eye(order + 1)
deriv = leg(x)[:, None] / leg(x)[None, :] / gap
np.fill_diagonal(deriv, 0.0)
deriv[0, 0], deriv[-1, -1] = -order * (order + 1) / 4, order * (order + 1) / 4
size = order * (len(edges) - 1) + 1
nodes, weight, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
for k in range(len(edges) - 1):
    h = edges[k + 1] - edges[k]
    s = slice(k * order, (k + 1) * order + 1)
    nodes[s] = edges[k] + h * (x + 1) / 2
    weight[s] += wx * h / 2
    stiff[s, s] += 0.5 * deriv.T @ (wx[:, None] * deriv) * 2 / h
r, weight = nodes[1:], weight[1:]
root_w = np.sqrt(weight)
KIN = stiff[1:, 1:] / np.outer(root_w, root_w)
R = r[-1]
poisson = np.linalg.inv(KIN[:-1, :-1])

# v: potential, e: 1s energy, c: 1s coefficients u*sqrt(weight), z: tail charge
Model = namedtuple("Model", "v e c z")


def ground(v):
    e, c = eigh(KIN[:-1, :-1] + np.diag(v[:-1]), subset_by_index=[0, 0])
    return e[0], np.append(c[:, 0] * np.sign(c[np.argmax(abs(c[:, 0])), 0]), 0.0)


def density_of(c):
    return 2 * (c / root_w)**2 / (4 * np.pi * r**2)


def slater_x(n):
    return -(3 * n / np.pi)**(1 / 3)


def self_consistent(interaction, z):
    v_int, e_old = (1 - np.exp(-2 * r)) / r, 0.0
    for _ in range(80):
        e, c = ground(-2 / r + v_int)
        source = (c / root_w)**2 / r * root_w
        hartree = 2 / R + np.append(poisson @ source[:-1], 0.0) / root_w / r
        new = interaction(hartree, density_of(c))
        if abs(e - e_old) < 1e-9:
            return Model(-2 / r + v_int, e, c, z)
        v_int, e_old = 0.3 * v_int + 0.7 * new, e
    raise AssertionError("self-consistency not reached")


exx = self_consistent(lambda vh, n: vh / 2, 1)
lda = self_consistent(lambda vh, n: vh + slater_x(n), 0)
lda_c = self_consistent(
    lambda vh, n: vh + np.ravel(libxc.eval_xc("lda,vwn", n)[1][0]), 0)
I_exx, I_lda = -exx.e, -lda.e
C = lda.e - exx.e
v_cut = np.minimum(exx.v + C, 0.0)        # EXX interior raised by C, Coulomb tail removed
e_cut, c_cut = ground(v_cut)
cut = Model(v_cut, e_cut, c_cut, 0)
mixed = Model(lda.v, lda.e, exx.c, 0)     # LDA final waves, EXX 1s orbital
r2_exx, r2_lda = (np.sum(m.c**2 * r**2) for m in (exx, lda))


def continuum(m, photon):
    """df/dw, core amplitude squared a^2 and interior factor M^2."""
    out = []
    for w in np.atleast_1d(photon):
        E = w + m.e
        A = KIN + np.diag(m.v + 1 / r**2 - E)
        c = np.append(np.linalg.solve(A[:-1, :-1], -A[:-1, -1] * root_w[-1]),
                      root_w[-1])
        slope = 2 * root_w[-1] * (A[-1] @ c)
        q = 2 * (E + m.z / R - 1 / R**2)
        dq = 2 * (-m.z / R**2 + 2 / R**3)
        p = np.sqrt(q)
        amp2 = p + (slope + dq / (4 * q))**2 / p
        norm = 2 / np.pi / amp2
        dip2 = np.sum(c * r * m.c)**2
        core2 = (c[0] / root_w[0] / (r[0]**2 * (1 - r[0])))**2
        out.append((4 / 3 * w * dip2 * norm, core2 * norm, dip2 / core2))
    return np.array(out).T


def strength(m, w1, w2, n):
    t, g = leggauss(n)
    half = np.log(w2 / w1) / 2
    w = w1 * np.exp(half * (t + 1))
    return np.sum(g * half * w * continuum(m, w)[0])


# ---- continuum solver against the analytic hydrogen threshold ----
hyd = Model(-1 / r, -0.5, 2 * r * np.exp(-r) * root_w, 1)
hyd_density = continuum(hyd, 0.5)[0][0] / 2          # one electron
assert abs(hyd_density / (256 * np.exp(-4) / 3) - 1) < 5e-3

# ---- level shift: variational bracket; EXX raised by C and cut at zero ----
dv = lda.v - exx.v
low, high = np.sum(lda.c**2 * dv), np.sum(exx.c**2 * dv)
assert low - 1e-6 < C < high + 1e-6
assert abs((-cut.e) - (I_exx - C)) < 0.01


# ---- box spectra, without and with the Hartree-exchange response ----
def box(m, kernel):
    cen = KIN[:-1, :-1] + np.diag(1 / r[:-1]**2)
    e, U = eigh(cen + np.diag(m.v[:-1]))
    w = e - m.e
    d = U.T @ (r * m.c)[:-1]
    B = (m.c / root_w / r)[:-1, None] * U
    J = 0.5 * B.T @ np.linalg.solve(cen, B)
    if kernel == "exx":
        K = J / 2
    else:
        K = J + U.T @ ((slater_x(density_of(m.c)) / 6)[:-1, None] * U)
    sw = np.sqrt(w)
    w2, F = eigh(np.diag(w**2) + 4 * sw[:, None] * K * sw[None, :])
    return e, w, 4 / 3 * w * d**2, np.sqrt(w2), 4 / 3 * (F.T @ (sw * d))**2


e_x, w_x, f_x, wc_x, fc_x = box(exx, "exx")
e_l, w_l, f_l, wc_l, fc_l = box(lda, "lda")
assert np.sum(e_l < 0) == 0 and np.sum(e_x < 0) >= 4
alpha = [np.sum(f / w**2) for f, w in
         ((f_x, w_x), (f_l, w_l), (fc_x, wc_x), (fc_l, wc_l))]


def box_density(w, f):
    keep = w < 8
    return CubicSpline(w[keep], (f / np.gradient(w))[keep])


def below(w, f):
    """LDA box strength between the two thresholds."""
    keep = w < 3
    ww = np.append(I_lda, w[keep])
    dd = np.append(0.0, (f / np.gradient(w))[keep])
    return float(CubicSpline(ww, dd).integrate(I_lda, I_exx))


def rydberg(w, f):
    """Averaged densities for n=2,3,4, threshold limit, total line strength."""
    E = w[:3] - I_exx
    nu = 1 / np.sqrt(-2 * E)
    g = f[:3] * nu**3
    g_inf = g[2] - E[2] * (g[2] - g[1]) / (E[2] - E[1])
    nus = np.arange(5, 5000) - (4 - nu[2])
    rest = np.sum((g_inf + (g[2] - g_inf) * (nu[2] / nus)**2) / nus**3)
    return g, g_inf, np.sum(f[:3]) + rest


g_x, g_inf, S_exx = rydberg(w_x, f_x)
S_exx_coupled = rydberg(wc_x, fc_x)[2]
threshold_density = continuum(exx, I_exx)[0][0]
assert abs(g_inf / threshold_density - 1) < 0.03

# ---- sum rule by explicit integration ----
top = 30.0
S_lda = strength(lda, I_lda, I_exx, 20)
S_cut = strength(cut, -cut.e, I_exx, 20)
S_mixed = strength(mixed, I_lda, I_exx, 20)
above = [strength(m, I_exx, top, 30) + top * continuum(m, top)[0][0] / 2.5
         for m in (exx, lda)]
assert abs(S_exx + above[0] - 2) < 0.015
assert abs(S_lda + above[1] - 2) < 0.015
S_lda_box, S_lda_coupled = below(w_l, f_l), below(wc_l, fc_l)
assert abs(S_lda_box / S_lda - 1) < 0.03

# ---- the mimicry: lines spread over nu-1/2 ... nu+1/2 fill this window ----
nu_2p = 1 / np.sqrt(2 * (I_exx - w_x[0]))
window = I_exx - 0.5 / (nu_2p - 0.5)**2
S_window = strength(lda, window, I_exx, 12)
assert 0.65 < S_window / S_exx < 1.35
at_lines_lda = continuum(lda, w_x[:3])[0]
assert np.all(abs(at_lines_lda[1:] / g_x[1:] - 1) < 0.4)

# ---- its limits: whole gap, diffuse orbital, false absorption ----
assert 0.5 < S_lda / S_exx < 2.0
assert 0.5 < S_cut / S_exx < 2.0
assert r2_lda > r2_exx and S_mixed < S_lda
false_strength = strength(lda, I_lda, w_x[0], 20)
soft = continuum(lda, I_lda + np.array([0.003, 0.006]))[0]
wigner = np.log(soft[1] / soft[0]) / np.log(2)
assert abs(wigner - 1.5) < 0.15

ref = continuum(exx, I_exx + 0.01)
same_photon = continuum(lda, I_exx + 0.01)
same_kinetic = continuum(lda, I_lda + 0.01)
M_photon = same_photon[2][0] / ref[2][0]
M_kinetic = same_kinetic[2][0] / ref[2][0]
a_photon = same_photon[1][0] / ref[1][0]
assert abs(np.log(M_photon)) < 0.5 * abs(np.log(M_kinetic))

# ---- 13.5 nm, and the high-energy side ----
w_euv = const.h * const.c / 13.5e-9 / const.e / EV
sig_x = MB * continuum(exx, w_euv)[0][0]
sig_l = MB * continuum(lda, w_euv)[0][0]
sig_xc = MB * float(box_density(wc_x, fc_x)(w_euv))
sig_lc = MB * float(box_density(wc_l, fc_l)(w_euv))
assert abs(MB * float(box_density(w_x, f_x)(w_euv)) / sig_x - 1) < 0.02
assert abs(sig_l / sig_x - 1) < 0.30
w_high = 25.0
ratio_high = continuum(lda, w_high)[0][0] / continuum(exx, w_high)[0][0]
assert abs(ratio_high - 1) < 0.15
pressure, path, temperature = 5.0, 1.0, 295.0
gas = pressure / (const.k * temperature)
loss = [100 * (1 - np.exp(-gas * s * 1e-22 * path)) for s in (sig_x, sig_l)]

# ---- Gaussian-basis Hartree-Fock in a finite field ----
mol = gto.M(atom="He 0 0 0", basis="aug-cc-pvqz", verbose=0)
hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
zmat, over = mol.intor("int1e_r")[2], mol.intor("int1e_ovlp")
eri = mol.intor("int2e")


def gaussian_hf(field):
    D = np.zeros_like(hcore)
    for _ in range(40):
        fock = hcore + field * zmat + 0.5 * np.tensordot(eri, D, 2)
        e, c = eigh(fock, over)
        D = 2 * np.outer(c[:, 0], c[:, 0])
    return e[0], -np.sum(D * zmat)


e_gauss = gaussian_hf(0.0)[0]
alpha_gauss = gaussian_hf(0.005)[1] / 0.005
assert abs(e_gauss - exx.e) < 1e-3
assert abs(alpha_gauss - alpha[2]) < 0.02

# ---- output ----
print(f"EXX threshold                      {I_exx*EV:.3f} eV")
print(f"LDA exchange-only threshold        {I_lda*EV:.3f} eV")
print(f"LDA threshold with VWN correlation {-lda_c.e*EV:.3f} eV")
print(f"level shift C                      {C*EV:.3f} eV")
print(f"bracket of C: lower, upper         {low*EV:.3f}, {high*EV:.3f} eV")
shift, pot_l, pot_x = (CubicSpline(r, y) for y in (dv, lda.v, exx.v))
for rad in (0.1, 0.5, 1.0, 2.0, 4.0):
    print(f"v_LDA - v_EXX at r = {rad:.1f} bohr      {shift(rad)*EV:.2f} eV")
print(f"v_LDA, v_EXX at r = 6 bohr         {pot_l(6.)*EV:.3f}, {pot_x(6.)*EV:.3f} eV")
print(f"cut-tail EXX: cut radius           {1/C:.2f} bohr")
print(f"cut-tail EXX: threshold            {-cut.e*EV:.3f} eV")
print(f"bound p states in LDA              {np.sum(e_l < 0)}")
for i in range(3):
    print(f"EXX line 1s-{i+2}p: energy, f         {w_x[i]*EV:.3f} eV, {f_x[i]:.4f}")
    print(f"  averaged density EXX, LDA        {g_x[i]/EV:.4f}, {at_lines_lda[i]/EV:.4f} 1/eV")
print(f"EXX density at threshold           {threshold_density/EV:.4f} 1/eV")
print(f"  same, extrapolated from lines    {g_inf/EV:.4f} 1/eV")
print(f"Rydberg window starts at           {window*EV:.3f} eV")
print(f"all EXX lines together             {S_exx:.4f}")
print(f"LDA continuum in Rydberg window    {S_window:.4f}")
print(f"LDA continuum in whole gap         {S_lda:.4f}")
print(f"  same, with EXX 1s orbital        {S_mixed:.4f}")
print(f"cut-tail EXX continuum in gap      {S_cut:.4f}")
print(f"1s mean square radius EXX, LDA     {r2_exx:.4f}, {r2_lda:.4f} bohr^2")
print(f"above EXX threshold: EXX, LDA      {above[0]:.4f}, {above[1]:.4f}")
print(f"total strength: EXX, LDA           {S_exx+above[0]:.4f}, {S_lda+above[1]:.4f}")
print(f"LDA strength below first EXX line  {false_strength:.4f}")
print(f"LDA threshold exponent             {wigner:.3f}")
print(f"M^2 LDA/EXX, same photon energy    {M_photon:.3f}")
print(f"a^2 LDA/EXX, same photon energy    {a_photon:.3f}")
print(f"M^2 LDA/EXX, same kinetic energy   {M_kinetic:.3f}")
print(f"  (EXX taken above threshold by    {0.01*EV:.3f} eV)")
print(f"polarizability EXX, LDA            {alpha[0]:.3f}, {alpha[1]:.3f} bohr^3")
print(f"  with response EXX, LDA           {alpha[2]:.3f}, {alpha[3]:.3f} bohr^3")
print(f"  Gaussian finite-field HF         {alpha_gauss:.3f} bohr^3")
print(f"first line with response: E, f     {wc_x[0]*EV:.3f} eV, {fc_x[0]:.4f}")
print(f"below EXX threshold, response: EXX {S_exx_coupled:.4f}")
print(f"  same, LDA                        {S_lda_coupled:.4f}")
print(f"photon energy at 13.5 nm           {w_euv*EV:.2f} eV")
print(f"cross-section EXX, LDA             {sig_x:.4f}, {sig_l:.4f} Mb")
print(f"  with response EXX, LDA           {sig_xc:.4f}, {sig_lc:.4f} Mb")
print(f"LDA/EXX cross-section at {w_high*EV:.0f} eV    {ratio_high:.3f}")
print(f"gas: pressure, path, temperature   {pressure:.0f} Pa, {path:.0f} m, {temperature:.0f} K")
print(f"light lost in gas: EXX, LDA        {loss[0]:.2f}, {loss[1]:.2f} %")
print(f"hydrogen test density, analytic    {hyd_density:.4f}, {256*np.exp(-4)/3:.4f} 1/Ha")
print("all good")
```

Running it gives:

```
EXX threshold                      24.979 eV
LDA exchange-only threshold        14.067 eV
LDA threshold with VWN correlation 15.522 eV
level shift C                      10.911 eV
bracket of C: lower, upper         10.868, 10.950 eV
v_LDA - v_EXX at r = 0.1 bohr      7.12 eV
v_LDA - v_EXX at r = 0.5 bohr      12.08 eV
v_LDA - v_EXX at r = 1.0 bohr      11.27 eV
v_LDA - v_EXX at r = 2.0 bohr      8.79 eV
v_LDA - v_EXX at r = 4.0 bohr      6.00 eV
v_LDA, v_EXX at r = 6 bohr         -0.161, -4.535 eV
cut-tail EXX: cut radius           2.49 bohr
cut-tail EXX: threshold            14.097 eV
bound p states in LDA              0
EXX line 1s-2p: energy, f         21.511 eV, 0.3316
  averaged density EXX, LDA        0.0947, 0.0727 1/eV
EXX line 1s-3p: energy, f         23.445 eV, 0.0861
  averaged density EXX, LDA        0.0836, 0.0661 1/eV
EXX line 1s-4p: energy, f         24.119 eV, 0.0346
  averaged density EXX, LDA        0.0799, 0.0636 1/eV
EXX density at threshold           0.0754 1/eV
  same, extrapolated from lines    0.0753 1/eV
Rydberg window starts at           18.774 eV
all EXX lines together             0.5039
LDA continuum in Rydberg window    0.4394
LDA continuum in whole gap         0.6806
  same, with EXX 1s orbital        0.5271
cut-tail EXX continuum in gap      0.4976
1s mean square radius EXX, LDA     1.1848, 1.3275 bohr^2
above EXX threshold: EXX, LDA      1.4959, 1.3191
total strength: EXX, LDA           1.9997, 1.9997
LDA strength below first EXX line  0.4491
LDA threshold exponent             1.542
M^2 LDA/EXX, same photon energy    0.890
a^2 LDA/EXX, same photon energy    0.905
M^2 LDA/EXX, same kinetic energy   10.224
  (EXX taken above threshold by    0.272 eV)
polarizability EXX, LDA            1.487, 1.946 bohr^3
  with response EXX, LDA           1.322, 1.765 bohr^3
  Gaussian finite-field HF         1.322 bohr^3
first line with response: E, f     21.687 eV, 0.2519
below EXX threshold, response: EXX 0.3963
  same, LDA                        0.5845
photon energy at 13.5 nm           91.84 eV
cross-section EXX, LDA             0.4173, 0.3951 Mb
  with response EXX, LDA           0.4983, 0.4816 Mb
LDA/EXX cross-section at 680 eV    0.992
gas: pressure, path, temperature   5 Pa, 1 m, 295 K
light lost in gas: EXX, LDA        4.99, 4.73 %
hydrogen test density, analytic    1.5632, 1.5629 1/Ha
all good
```
